\section{Spherical-harmonics and energy-transport limits under dominant elastic scattering}

\subsection{Premises and conventions}

Electrons of charge $-q$, with $q>0$, occupy one conduction band $\varepsilon(\mathbf k)$ of a homogeneous semiconductor. The energy $\varepsilon$ is counted from the band edge, depends on $|\mathbf k|$ alone and increases with it. The group velocity is $\mathbf v=\hbar^{-1}\nabla_{\mathbf k}\varepsilon$, parallel to $\mathbf k$, with modulus $v(\varepsilon)$. The occupation $f(\mathbf r,\mathbf k,t)$ lies between 0 and 1 and is the same for both spins. The density of states, including spin, is
\begin{equation}
N(\varepsilon)=\frac{2}{(2\pi)^3}\int\delta\bigl(\varepsilon-\varepsilon(\mathbf k)\bigr)\,d^3k .
\label{dos}
\end{equation}
The electric field $\mathbf E(\mathbf r,t)$ exerts the force $-q\mathbf E$, and there is no magnetic field. The streaming operator is therefore
\begin{equation}
\mathcal T=\mathbf v\cdot\nabla-\frac{q}{\hbar}\,\mathbf E\cdot\nabla_{\mathbf k}.
\label{stream}
\end{equation}

Let $\alpha$ be the ratio of the elastic mean free path to the macroscopic length. Three scaling premises are made. The macroscopic time exceeds the elastic collision time by the factor $\alpha^{-2}$. Inelastic collisions act on this macroscopic time. The field changes the energy of a carrier by a typical carrier energy over one macroscopic length. Relative to the elastic collision rate, streaming is then of order $\alpha$, while the time derivative and the inelastic collisions are of order $\alpha^2$. Division by $\alpha^2$ gives the scaled Boltzmann equation
\begin{equation}
\partial_t f+\frac1\alpha\,\mathcal T f=\frac1{\alpha^2}\,Q_{\rm el}f+Q_{\rm in}(f).
\label{bte}
\end{equation}
Here $\alpha$ marks the orders. It cancels from the equation derived below, which therefore holds in dimensional quantities.

Elastic scattering conserves spin and has a positive kernel $w(\varepsilon,\cos\chi)$, where $\chi$ is the angle between $\mathbf k$ and $\mathbf k'$. The kernel is symmetric under exchange of the two states. With $f'=f(\mathbf k')$ and $\varepsilon'=\varepsilon(\mathbf k')$, the Pauli factors cancel, since $f'(1-f)-f(1-f')=f'-f$, and
\begin{equation}
Q_{\rm el}f=\int\frac{d^3k'}{(2\pi)^3}\,w\,\delta(\varepsilon-\varepsilon')\,(f'-f).
\label{qel}
\end{equation}
The elastic operator is thus linear in a degenerate gas as well.

\subsection{Three properties of the elastic operator}

\emph{Conservation on each energy shell.} For any function $\psi(\varepsilon)$, exchange of $\mathbf k$ and $\mathbf k'$ reverses the sign of the integrand of $\int\psi\,Q_{\rm el}f\,d^3k$, because $\psi(\varepsilon)=\psi(\varepsilon')$ on the support of the delta function. Hence
\begin{equation}
\int\delta\bigl(\varepsilon-\varepsilon(\mathbf k)\bigr)\,Q_{\rm el}f\,d^3k=0 .
\label{cons}
\end{equation}

\emph{Null space.} The same exchange gives
\begin{equation}
-\int f\,Q_{\rm el}f\,d^3k=\frac12\iint\frac{d^3k\,d^3k'}{(2\pi)^3}\,w\,\delta(\varepsilon-\varepsilon')(f'-f)^2\ge0 .
\label{null}
\end{equation}
If $Q_{\rm el}f=0$, the right-hand side vanishes. Since $w>0$, $f$ is then constant on each shell. Conversely, (\ref{qel}) vanishes for every function of energy.

\emph{Relaxation of the first harmonic.} Let $f=g(\varepsilon)\,\hat{\mathbf k}\cdot\mathbf a$ with a fixed vector $\mathbf a$. Averaging $\hat{\mathbf k}'$ over the azimuth about $\hat{\mathbf k}$ leaves $\cos\chi\,\hat{\mathbf k}$. One spin direction has the density of states $N/2$, so that
\begin{equation}
Q_{\rm el}f=-\frac{f}{\tau(\varepsilon)},\qquad
\frac1{\tau(\varepsilon)}=\frac{N(\varepsilon)}{4}\int_{-1}^{1}w(\varepsilon,c)\,(1-c)\,dc .
\label{tau}
\end{equation}

\subsection{The spherical-harmonics limit}

Assume the expansion $f=f_0+\alpha f_1+\alpha^2f_2+\dots$, with coefficients differentiable for $\mathbf k\ne0$. It is inserted into (\ref{bte}) and sorted by powers of $\alpha$.

\emph{Order $\alpha^{-2}$.} The equation is $Q_{\rm el}f_0=0$. By the null-space property,
\begin{equation}
f_0=F\bigl(\mathbf r,\varepsilon(\mathbf k),t\bigr).
\end{equation}

\emph{Order $\alpha^{-1}$.} The equation is $Q_{\rm el}f_1=\mathcal TF$. Since $\nabla_{\mathbf k}F=\hbar\mathbf v\,\partial_\varepsilon F$,
\begin{equation}
\mathcal TF=\mathbf v\cdot\mathcal G F,\qquad \mathcal G=\nabla-q\mathbf E\,\partial_\varepsilon .
\label{G}
\end{equation}
The right-hand side is a first harmonic in $\hat{\mathbf k}$, so (\ref{tau}) inverts the operator:
\begin{equation}
f_1=-\tau(\varepsilon)\,\mathbf v\cdot\mathcal GF+G(\mathbf r,\varepsilon,t).
\label{f1}
\end{equation}
Two solutions differ by an element of the null space, which accounts for the free function $G$.

\emph{Order $\alpha^0$.} The equation is
\begin{equation}
\partial_tF+\mathcal Tf_1=Q_{\rm el}f_2+Q_{\rm in}(F).
\label{order0}
\end{equation}
Multiply it by $2\,\delta(\varepsilon-\varepsilon(\mathbf k))/(2\pi)^3$ and integrate over $\mathbf k$. The term with $f_2$ vanishes by (\ref{cons}). Define
\begin{align}
\mathbf J(\mathbf r,\varepsilon,t)&=\frac{2}{(2\pi)^3}\int\delta\bigl(\varepsilon-\varepsilon(\mathbf k)\bigr)\,\mathbf v f_1\,d^3k,
\label{Jdef}\\
S(F)&=\frac{2}{(2\pi)^3}\int\delta\bigl(\varepsilon-\varepsilon(\mathbf k)\bigr)\,Q_{\rm in}(F)\,d^3k .
\end{align}
The spatial part of $\mathcal Tf_1$ gives $\nabla\cdot\mathbf J$. In the field part, integration by parts moves the gradient onto the delta function, and
\begin{equation}
\nabla_{\mathbf k}\,\delta\bigl(\varepsilon-\varepsilon(\mathbf k)\bigr)=-\hbar\mathbf v\,\partial_\varepsilon\delta\bigl(\varepsilon-\varepsilon(\mathbf k)\bigr).
\end{equation}
The two minus signs from these steps cancel, while the one in (\ref{stream}) remains, so
\begin{equation}
-\frac{q}{\hbar}\,\mathbf E\cdot\frac{2}{(2\pi)^3}\int\delta\bigl(\varepsilon-\varepsilon(\mathbf k)\bigr)\nabla_{\mathbf k}f_1\,d^3k
=-q\mathbf E\cdot\partial_\varepsilon\mathbf J .
\label{parts}
\end{equation}

The flux follows from (\ref{f1}). The function $G$ drops out of (\ref{Jdef}), because $\mathbf v$ averages to zero on a shell. By isotropy the shell average of $v_av_b$ is $v^2\delta_{ab}/3$. The result is the spherical-harmonics model
\begin{equation}
\begin{aligned}
N(\varepsilon)\,\partial_tF+\bigl(\nabla-q\mathbf E\,\partial_\varepsilon\bigr)\cdot\mathbf J&=S(F),\\
\mathbf J=-D(\varepsilon)\bigl(\nabla-q\mathbf E\,\partial_\varepsilon\bigr)F,\qquad
D(\varepsilon)&=\tfrac13N(\varepsilon)\,v^2(\varepsilon)\,\tau(\varepsilon).
\end{aligned}
\label{she}
\end{equation}
It is a diffusion equation in position and energy. The distribution $F$ is still free to differ from a Fermi--Dirac function.

\subsection{Strong carrier-carrier scattering}

Split the inelastic term as $S=\beta^{-1}S_{\rm ee}+S_{\rm ph}$. Here $S_{\rm ee}$ describes binary collisions within the band, $S_{\rm ph}$ describes phonon scattering that conserves the number of band electrons, and $\beta\to0$ is taken after $\alpha\to0$. For a collision between energies $(\varepsilon,\varepsilon_1)$ and $(\varepsilon',\varepsilon_1')$ write $F_1=F(\varepsilon_1)$, and likewise for the primed energies. With
\begin{equation}
X=F'F_1'(1-F)(1-F_1),\qquad Y=FF_1(1-F')(1-F_1'),
\end{equation}
the operator is
\begin{equation}
S_{\rm ee}(F)=\iiint W\,\delta(\varepsilon+\varepsilon_1-\varepsilon'-\varepsilon_1')\,(X-Y)\,d\varepsilon_1\,d\varepsilon'\,d\varepsilon_1' .
\label{see}
\end{equation}
The kernel $W$ is positive for positive energies that satisfy energy conservation. It is symmetric under exchange of the two partners and under exchange of initial and final states.

For a parabolic band this positivity is compatible with momentum conservation. Choose $\mathbf k\perp\mathbf k_1$ and $\mathbf k'\perp\mathbf k_1'$. Energy conservation then makes $|\mathbf k+\mathbf k_1|^2=k^2+k_1^2$ equal to $|\mathbf k'+\mathbf k_1'|^2=k'^2+k_1'^2$, and a rotation of one pair makes the total wave vectors coincide.

For a test function $\psi(\varepsilon)$, the two symmetries give
\begin{equation}
\int\psi\,S_{\rm ee}\,d\varepsilon=\frac14\int W\,\delta\,(X-Y)\,(\psi+\psi_1-\psi'-\psi_1'),
\label{weak}
\end{equation}
where the integral on the right runs over all four energies and $\delta$ is the delta function of (\ref{see}). The choices $\psi=1$ and $\psi=\varepsilon$ give zero, so $S_{\rm ee}$ conserves number and energy.

Next take $0<F<1$, $F$ continuous, and $\psi=h=\ln[F/(1-F)]$, with convergent integrals. The last bracket in (\ref{weak}) becomes $\ln(Y/X)$, and
\begin{equation}
\int h\,S_{\rm ee}\,d\varepsilon=\frac14\int W\,\delta\,(X-Y)\ln\frac YX\le0 .
\label{H}
\end{equation}
At leading order in $\beta$ the distribution satisfies $S_{\rm ee}(F)=0$. The integral in (\ref{H}) then vanishes, which forces $X=Y$, or
\begin{equation}
h(\varepsilon)+h(\varepsilon_1)=h(\varepsilon')+h(\varepsilon_1')\quad\text{if}\quad \varepsilon+\varepsilon_1=\varepsilon'+\varepsilon_1' .
\end{equation}
Letting $\varepsilon_1'\to0$ gives $h(\varepsilon)+h(\varepsilon_1)=h(\varepsilon+\varepsilon_1)+h(0)$. The continuous solutions of this Cauchy equation are affine in $\varepsilon$. A finite carrier density requires a negative slope. With $\theta=k_{\rm B}T>0$ and chemical potential $\mu$ counted from the band edge,
\begin{equation}
F=\frac{1}{1+\exp[(\varepsilon-\mu)/\theta]} .
\label{fd}
\end{equation}
Both $\mu$ and $T$ may depend on $\mathbf r$ and $t$.

\subsection{Balance equations and Onsager matrix}

Define the densities $n=\int NF\,d\varepsilon$ and $u=\int\varepsilon NF\,d\varepsilon$ and the fluxes $\mathbf j_i=\int\varepsilon^i\mathbf J\,d\varepsilon$ for $i=0,1$. All energy integrals run from 0 to $\infty$. Multiply (\ref{she}) by 1 and by $\varepsilon$ and integrate. The boundary terms vanish if $D(0)=0$ and if $\varepsilon\mathbf J$ tends to zero at large energy. In the second equation one integration by parts gives $-q\mathbf E\cdot\int\varepsilon\,\partial_\varepsilon\mathbf J\,d\varepsilon=q\mathbf E\cdot\mathbf j_0$. Therefore
\begin{equation}
\partial_tn+\nabla\cdot\mathbf j_0=0,\qquad
\partial_tu+\nabla\cdot\mathbf j_1=-q\mathbf E\cdot\mathbf j_0+\int\varepsilon\,S_{\rm ph}(F)\,d\varepsilon .
\label{bal}
\end{equation}
The large term $\beta^{-1}S_{\rm ee}$ has dropped out by conservation. The term $-q\mathbf E\cdot\mathbf j_0$ is the power delivered by the field, because $-q\mathbf j_0$ is the electric current density.

To close the system, differentiate (\ref{fd}). With $y=(\varepsilon-\mu)/\theta$ one has $dF/dy=-F(1-F)$, hence
\begin{equation}
\mathcal GF=F(1-F)\left[\nabla\frac\mu\theta+\frac{q\mathbf E}{\theta}-\varepsilon\,\nabla\frac1\theta\right].
\label{GF}
\end{equation}
Introduce the forces
\begin{equation}
\mathbf X_0=\nabla\frac\mu\theta+\frac{q\mathbf E}\theta,\qquad \mathbf X_1=-\nabla\frac1\theta .
\end{equation}
Inserting (\ref{GF}) into $\mathbf J=-D\,\mathcal GF$ and taking the two moments yields the energy-transport fluxes
\begin{equation}
\mathbf j_i=-\sum_{j=0}^{1}L_{ij}\mathbf X_j,\qquad
L_{ij}=\int_0^\infty\varepsilon^{i+j}D(\varepsilon)\,F(1-F)\,d\varepsilon .
\label{ons}
\end{equation}
The matrix is symmetric, since its entries depend on $i+j$. If $D>0$ for $\varepsilon>0$, it is positive definite:
\begin{equation}
\sum_{i,j}a_ia_jL_{ij}=\int_0^\infty(a_0+a_1\varepsilon)^2D\,F(1-F)\,d\varepsilon>0\quad\text{for}\quad(a_0,a_1)\ne(0,0).
\end{equation}

The factor $1-F$ comes from the derivative of the Fermi--Dirac function. For $\mu<0$, the bound $0<F<e^{\mu/\theta}$ holds at positive energies and gives
\begin{equation}
\bigl(1-e^{\mu/\theta}\bigr)\int\varepsilon^{i+j}DF\,d\varepsilon< L_{ij}<\int\varepsilon^{i+j}DF\,d\varepsilon .
\end{equation}
The weight $F(1-F)$ may thus be replaced by $F$ in the nondegenerate limit $\mu/\theta\to-\infty$.

\subsection{Transport coefficients}

For uniform $\mu$ and $T$, the electric current density is $-q\mathbf j_0=(q^2L_{00}/\theta)\,\mathbf E$. Division of the conductivity by $qn$ gives the mobility
\begin{equation}
\mu_n=\frac{qL_{00}}{n\theta}.
\label{mob}
\end{equation}
With a temperature gradient, let $\boldsymbol{\mathcal E}=\mathbf E+\nabla\mu/q$. The product rule gives
\begin{equation}
\mathbf X_0=\frac{q\boldsymbol{\mathcal E}}{k_{\rm B}T}-\frac{\mu\nabla T}{k_{\rm B}T^2},\qquad
\mathbf X_1=\frac{\nabla T}{k_{\rm B}T^2}.
\end{equation}
Define the Seebeck coefficient $\mathcal S$ by $\boldsymbol{\mathcal E}=\mathcal S\,\nabla T$ at $\mathbf j_0=0$. The condition $L_{00}\mathbf X_0+L_{01}\mathbf X_1=0$ gives
\begin{equation}
\mathcal S=-\frac1{qT}\left(\frac{L_{01}}{L_{00}}-\mu\right).
\label{seeb}
\end{equation}
Eliminating $\mathbf X_0$ from $\mathbf j_1$ under the same condition gives $\mathbf j_1=-\kappa\nabla T$ with the electronic thermal conductivity
\begin{equation}
\kappa=\frac{L_{00}L_{11}-L_{01}^2}{k_{\rm B}T^2L_{00}} .
\label{kap}
\end{equation}
It is positive because $L$ is positive definite.

\subsection{Numerical illustration: a degenerate InGaAs model}

Consider an $n$-type InGaAs layer at $T=300\,\mathrm K$ with electron density $n=0.002\,\mathrm{nm^{-3}}$. The model has one parabolic band, $\varepsilon=\hbar^2k^2/2m$, with an assumed effective mass $m=0.04\,m_{\rm e}$. Elastic scattering is taken to have a constant kernel $w$. Equation (\ref{tau}) then reads $1/\tau=wN/2$. The assumed relaxation time is $\tau_0=0.1\,\mathrm{ps}$ at the assumed reference energy $\varepsilon_0=0.1\,\mathrm{eV}$. The scaling premises stated above are also assumed to hold.

Equation (\ref{dos}) gives
\begin{equation}
N(\varepsilon)=\frac1{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\varepsilon^{1/2}.
\end{equation}
Since $N\tau$ is independent of energy and $v^2=2\varepsilon/m$,
\begin{equation}
D(\varepsilon)=A\varepsilon,\qquad A=\frac{2N(\varepsilon_0)\tau_0}{3m}.
\end{equation}
This satisfies $D(0)=0$. Use $\eta=\mu/\theta$ and the Fermi--Dirac integrals
\begin{equation}
\mathcal F_s(\eta)=\frac1{\Gamma(s+1)}\int_0^\infty\frac{x^s\,dx}{1+e^{x-\eta}} .
\end{equation}
Since $F(1-F)=-\theta\,\partial_\varepsilon F$, integration by parts in (\ref{ons}) gives
\begin{equation}
L_{ij}=A\,\theta^{\,2+i+j}\,(1+i+j)!\,\mathcal F_{i+j}(\eta).
\label{Lmodel}
\end{equation}
The density fixes $\eta$ through
\begin{equation}
n=N_c\,\mathcal F_{1/2}(\eta),\qquad N_c=2\left(\frac{m\theta}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
Its root is $\eta=5.44$, or $\mu=0.141\,\mathrm{eV}$. The chemical potential lies inside the band, and the gas is degenerate. The scaled entries $\ell_{ij}=L_{ij}/(A\theta^{2+i+j})$ are
\begin{equation}
\ell_{00}=5.45,\qquad \ell_{01}=\ell_{10}=32.9,\qquad \ell_{11}=215,
\end{equation}
with the positive determinant $88.2$.

From (\ref{mob}), (\ref{seeb}) and (\ref{kap}) the model has
\begin{align}
\mu_n&=3560\ \mathrm{cm^2\,V^{-1}\,s^{-1}},\\
\mathcal S&=-51.5\ \mathrm{\mu V\,K^{-1}},\\
\kappa&=0.755\ \mathrm{W\,m^{-1}\,K^{-1}}.
\end{align}
The weight $F(1-F)$ matters here. Replacing it by $F$ would multiply $L_{00}$, and with it the mobility at fixed $n$ and $T$, by $\mathcal F_1(\eta)/\mathcal F_0(\eta)=3.02$.